# Surface Stiffness and the Apparent Modulus of Thin Plates: a program that tests the result

```python
"""
Result under test: a plate of thickness h with two identical surfaces of
uniaxial stiffness S has apparent modulus
    E + 2 S / h  in stretching,    E + 6 S / h  in bending.
E    bulk Young's modulus (GPa)      h    thickness (nm)
S    second strain derivative of surface energy per reference area (N/m)
tau0 residual surface stress (N/m)   B    bulk nonlinearity (GPa):
                                     stress = E*strain + B*strain^2/2
nu   in-plane Poisson ratio          b    beam width (nm)
Unit identity used throughout: 1 N/m divided by 1 nm is 1 GPa.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.optimize import brentq

# ---------- lattice strip: stiffness from vibration frequencies ----------
ROW = np.sqrt(3) / 2      # row spacing for unit bond length


def strip_raw(rows, extra, q):
    """Triangular lattice, unit springs and masses; outer rows 1+extra."""
    dyn = np.zeros((2 * rows, 2 * rows), complex)
    for i in range(rows):
        spring = 1 + (extra if i in (0, rows - 1) else 0)
        dyn[2 * i, 2 * i] += 4 * spring * np.sin(q / 2) ** 2
    for i in range(rows - 1):
        lo, up = slice(2 * i, 2 * i + 2), slice(2 * i + 2, 2 * i + 4)
        for dx in (0.5, -0.5):
            bond = np.array([dx, ROW])
            block = np.outer(bond, bond)
            dyn[lo, lo] += block
            dyn[up, up] += block
            dyn[lo, up] -= block * np.exp(1j * q * dx)
            dyn[up, lo] -= block * np.exp(-1j * q * dx)
    w2 = np.linalg.eigvalsh(dyn)
    return np.array([rows * w2[1] / q**2, rows * w2[0] / q**4])


def strip_stiffness(rows, extra):
    """Long-wave limit of (stretching, bending) stiffness."""
    q = 0.15 / rows
    return (4 * strip_raw(rows, extra, q / 2) - strip_raw(rows, extra, q)) / 3


lattice_ratios = []
for rows in (8, 16, 32):
    base = strip_stiffness(rows, 0.0)
    thick = rows * ROW
    for extra in (0.3, -0.3):
        change = strip_stiffness(rows, extra) - base
        outer_distance = (rows - 1) * ROW
        assert abs(change[0] / (2 * extra) - 1) < 1e-3
        assert abs(change[1] / (extra * outer_distance**2 / 2) - 1) < 2e-3
    ratio = (12 * change[1] / thick**3) / (change[0] / thick)
    assert abs(ratio / (3 * (1 - 1 / rows) ** 2) - 1) < 3e-3
    lattice_ratios.append((rows, ratio))

# ---------- example inputs (rough values, silicon nanocantilever) ----------
E, S, h, b = 170.0, -8.0, 10.0, 100.0
nu, tau0, B = 0.06, 1.0, -5 * 170.0
S12 = -4.0                       # assumed cross stiffness, N/m
E100, angle_deg = 130.0, 5.0     # modulus along [100]; misalignment
slope, drift = -6e-5, 50.0       # relative modulus change per K; K
dh = 0.2                         # thickness error, nm
oxide_t, oxide_E = 1.0, 70.0     # oxide per face, nm; GPa

# ---------- continuum plate: energy quadrature and differences ----------
nodes, weights = np.polynomial.legendre.leggauss(8)


def energy(mid, curv, thick, tau, cubic):
    strain = mid + curv * nodes * thick / 2
    bulk = thick / 2 * weights @ (E * strain**2 / 2 + cubic * strain**3 / 6)
    faces = mid + curv * thick / 2 * np.array([1, -1])
    return bulk + np.sum(tau * faces + S * faces**2 / 2)


def apparent(thick, tau, cubic):
    """Relaxed strain and apparent moduli about the relaxed state."""
    d = 1e-3

    def slope_mid(x):
        strain = x + 0 * nodes
        stress = E * strain + cubic * strain**2 / 2
        return thick / 2 * weights @ stress + 2 * (tau + S * x)
    rest = brentq(slope_mid, -0.02, 0.02, xtol=1e-15)

    def u(m, k):
        return energy(rest + m, k, thick, tau, cubic)
    dk = 2 * d / thick
    stretch = (u(d, 0) - 2 * u(0, 0) + u(-d, 0)) / d**2
    bend = (u(0, dk) - 2 * u(0, 0) + u(0, -dk)) / dk**2
    cross = (u(d, dk) - u(d, -dk) - u(-d, dk) + u(-d, -dk)) / (4 * d * dk)
    assert abs(cross) < 1e-6 * E * thick**2
    return rest, stretch / thick, 12 * bend / thick**3


for thick in (5.0, 10.0, 50.0):
    _, stretch_mod, bend_mod = apparent(thick, 0.0, 0.0)
    assert abs(stretch_mod - E - 2 * S / thick) < 1e-7
    assert abs(bend_mod - E - 6 * S / thick) < 1e-7

# residual stress with nonlinear bulk: remainder must fall as 1/h^2
left = []
for thick in (200.0, 400.0):
    _, stretch_mod, bend_mod = apparent(thick, tau0, B)
    shift = -2 * tau0 * B / (E * thick)
    left.append([stretch_mod - E - 2 * S / thick - shift,
                 bend_mod - E - 6 * S / thick - shift])
left = np.array(left)
assert np.all(abs(left[0] / left[1] - 4) < 0.1)
rest, stretch_res, bend_res = apparent(h, tau0, B)

# ---------- free sideways contraction ----------


def sideways(thick, pois, s11, s12, s22, factor):
    """Exact modulus after minimizing over the transverse strain."""
    bulk = E / (1 - pois**2) * np.array([[1, pois], [pois, 1]])
    total = bulk + factor / thick * np.array([[s11, s12], [s12, s22]])
    return total[0, 0] - total[0, 1] ** 2 / total[1, 1]


def mismatch(thick, pois, s12, s22, factor):
    return -(factor / thick * (s12 - pois * s22)) ** 2 * (1 - pois**2) / E


for pois in (0.06, 0.3):
    for factor in (2, 6):
        s11, s12, s22 = -9.0, 4.0, -7.0
        path = s11 - 2 * pois * s12 + pois**2 * s22
        full = sideways(1000.0, pois, s11, s12, s22, factor)
        rem = full - E - factor * path / 1000.0
        assert abs(rem / mismatch(1000.0, pois, s12, s22, factor) - 1) < 2e-3
        fixed_width = E / (1 - pois**2) + factor * s11 / 1000.0
        assert fixed_width > full

# ---------- side faces: sum over the perimeter ----------
count = 20000
side_z = ((np.arange(count) + 0.5) / count - 0.5) * h
perimeter_z2 = 2 * b * (h / 2) ** 2 + 2 * np.mean(side_z**2) * h
side_bend = 12 * S * perimeter_z2 / (b * h**3) - 6 * S / h
assert abs(side_bend - 2 * S / b) < 1e-6

# ---------- moving the dividing surfaces ----------


def bending(thick, surf):
    return E * thick**3 / 12 + surf * thick**2 / 2


gap = []
for thick in (1000.0, 2000.0):
    moved = bending(thick + 0.2, S - E * 0.1)
    gap.append((moved - bending(thick, S)) / (E * thick**3 / 12))
    assert abs(E * (thick + 0.2) + 2 * (S - E * 0.1) - E * thick - 2 * S) < 1e-7
assert abs(gap[0] / gap[1] - 4) < 0.05

# ---------- finite oxide skin: layered quadrature ----------


def layered(t):
    edges = [-h / 2, -h / 2 + t, h / 2 - t, h / 2]
    a = d = 0.0
    for lo, up, mod in zip(edges[:-1], edges[1:], (oxide_E, E, oxide_E)):
        z = (lo + up) / 2 + (up - lo) / 2 * nodes
        w = (up - lo) / 2 * weights
        a += mod * w.sum()
        d += mod * w @ z**2
    return a / h - E, 12 * d / h**3 - E


ox_stretch, ox_bend = layered(oxide_t)
S_ox = (oxide_E - E) * oxide_t
assert abs(ox_stretch - 2 * S_ox / h) < 1e-9
assert abs(ox_bend - (oxide_E - E) * (1 - (1 - 2 * oxide_t / h) ** 3)) < 1e-9
thin = 1e-3
assert abs(layered(thin)[1] / (6 * (oxide_E - E) * thin / h) - 1) < 1e-3

# ---------- misalignment from [110] in the (001) plane ----------
theta = np.radians(45 - angle_deg)
c2, s2 = np.cos(theta) ** 2, np.sin(theta) ** 2
compliance = (c2**2 + s2**2) / E100 + c2 * s2 * (4 / E - 2 / E100)
misaligned = 1 / compliance - E

# ---------- printed numbers ----------
per_ev = charge * 1e30 / 1e9     # GPa in one eV per cubic angstrom
print("INPUTS (rough, silicon nanocantilever)")
print(f"E along [110] = {E:.0f} GPa; S = {S:.1f} N/m")
print(f"h = {h:.0f} nm; b = {b:.0f} nm; nu = {nu:.2f}")
print(f"tau0 = {tau0:.1f} N/m; B = {B:.0f} GPa; S12 = {S12:.1f} N/m")
print(f"length S/E = {S / E:.4f} nm")
print("MAIN RESULT at h above")
for name, factor in (("stretching", 2), ("bending", 6)):
    corr = factor * S / h
    print(f"{name}: correction {corr:.2f} GPa = {corr / per_ev:.5f} eV/A^3")
    print(f"  apparent modulus {E + corr:.2f} GPa; change {100*corr/E:.2f} %")
print("CORRECTIONS BY THICKNESS: h (nm), stretch, bend (GPa)")
for thick in (5, 10, 20, 50, 100):
    print(f"{thick:4d} {2 * S / thick:8.3f} {6 * S / thick:8.3f}")
print("LATTICE STRIP: rows, bend/stretch correction ratio")
for rows, ratio in lattice_ratios:
    print(f"{rows:4d} {ratio:8.4f}")
print("NEGLECTED EFFECTS at h above")
print(f"relaxed strain from tau0 = {rest:.3e}")
print(f"bulk nonlinearity, first order = {-2*tau0*B/(E*h):.3f} GPa")
print(f"stretch modulus with tau0 and B = {stretch_res:.2f} GPa")
print(f"bend modulus with tau0 and B = {bend_res:.2f} GPa")
print(f"stress scale 2 tau0/h (not a modulus shift) = {2 * tau0 / h:.2f} GPa")
print(f"side faces, either mode = {2 * S / b:.2f} GPa")
print(f"sideways mismatch, stretch = {mismatch(h, nu, S12, S, 2):.4f} GPa")
print(f"sideways mismatch, bend = {mismatch(h, nu, S12, S, 6):.4f} GPa")
print(f"modulus along [100] used = {E100:.0f} GPa")
print(f"misalignment of {angle_deg:.0f} degrees = {misaligned:.2f} GPa")
print(f"relative modulus slope = {slope:.1e} per K")
print(f"temperature drift of {drift:.0f} K = {E * slope * drift:.2f} GPa")
print(f"thickness error = {dh:.1f} nm")
print(f"  stretch modulus error = {E * dh / h:.2f} GPa")
print(f"  bend modulus error, first order = {3 * E * dh / h:.2f} GPa")
print(f"oxide per face = {oxide_t:.1f} nm; modulus {oxide_E:.0f} GPa")
print(f"  equivalent S of oxide = {S_ox:.0f} N/m")
print(f"  stretch correction = {ox_stretch:.2f} GPa")
print(f"  bend correction, full layer = {ox_bend:.2f} GPa")
print(f"  bend correction, thin-skin law = {6 * S_ox / h:.2f} GPa")
print("tests ok")
```

Running it gives:

```
INPUTS (rough, silicon nanocantilever)
E along [110] = 170 GPa; S = -8.0 N/m
h = 10 nm; b = 100 nm; nu = 0.06
tau0 = 1.0 N/m; B = -850 GPa; S12 = -4.0 N/m
length S/E = -0.0471 nm
MAIN RESULT at h above
stretching: correction -1.60 GPa = -0.00999 eV/A^3
  apparent modulus 168.40 GPa; change -0.94 %
bending: correction -4.80 GPa = -0.02996 eV/A^3
  apparent modulus 165.20 GPa; change -2.82 %
CORRECTIONS BY THICKNESS: h (nm), stretch, bend (GPa)
   5   -3.200   -9.600
  10   -1.600   -4.800
  20   -0.800   -2.400
  50   -0.320   -0.960
 100   -0.160   -0.480
LATTICE STRIP: rows, bend/stretch correction ratio
   8   2.2968
  16   2.6367
  32   2.8154
NEGLECTED EFFECTS at h above
relaxed strain from tau0 = -1.184e-03
bulk nonlinearity, first order = 1.000 GPa
stretch modulus with tau0 and B = 169.41 GPa
bend modulus with tau0 and B = 166.21 GPa
stress scale 2 tau0/h (not a modulus shift) = 0.20 GPa
side faces, either mode = -0.16 GPa
sideways mismatch, stretch = -0.0029 GPa
sideways mismatch, bend = -0.0261 GPa
modulus along [100] used = 130 GPa
misalignment of 5 degrees = -1.56 GPa
relative modulus slope = -6.0e-05 per K
temperature drift of 50 K = -0.51 GPa
thickness error = 0.2 nm
  stretch modulus error = 3.40 GPa
  bend modulus error, first order = 10.20 GPa
oxide per face = 1.0 nm; modulus 70 GPa
  equivalent S of oxide = -100 N/m
  stretch correction = -20.00 GPa
  bend correction, full layer = -48.80 GPa
  bend correction, thin-skin law = -60.00 GPa
tests ok
```
